# The Capacitance Window for Hysteresis-Free Sub-Thermal Swing in Ferroelectric Gate Stacks: a numerical check

```python
"""
Result under test: a ferroelectric (capacitance C_F < 0) in series with an oxide
(C_ox) and a semiconductor (C_s) is stable at fixed gate voltage AND has a
surface-potential swing below (kT/q) ln 10 exactly when C_MOS < |C_F| < C_ox,
where C_MOS = C_ox C_s/(C_ox + C_s). The window closes as C_s grows.
Symbols: psi = surface potential (V), Q = gate charge (uC/cm2), capacitances in
uF/cm2, lengths in nm, gate voltage measured from flat band (V).
Landau law: V_F = -a t Q (1 - Q^2/P_r^2), a = (3 sqrt3/2) E_c/P_r.
The semiconductor is classical with Boltzmann statistics, except in the
one-subband part. This overestimates C_s in strong inversion: the 24 nm loop
belongs to the classical model and is absent with a quantized inversion layer.
"""
import numpy as np
from scipy import constants as sc
from scipy.integrate import quad, solve_ivp, cumulative_trapezoid
from scipy.optimize import brentq, minimize_scalar

# ---------- inputs (rough values; E_c is that of uniform switching) ----------
T = 300.0
Vt = sc.k * T / sc.e
N_A, n_i = 1e18, 1e10                 # cm^-3
t_ox = 1.0                            # nm
P_r, E_c = 17.0, 1.0                  # uC/cm2, MV/cm
eps0 = sc.epsilon_0 * 1e11            # uF/cm2 * nm
eps_s, eps_ox = 11.7 * eps0, 3.9 * eps0
C_ox = eps_ox / t_ox
rho = sc.e * 1e6 * N_A * 1e-7         # uC/cm2 per nm
ratio = (n_i / N_A) ** 2
A = np.sqrt(2 * eps_s * Vt * rho)
a = 1.5 * np.sqrt(3) * (0.1 * E_c) / P_r   # cm2/uF per nm
S_th = 1e3 * Vt * np.log(10)


def shape(u):
    return np.expm1(-u) + u + ratio * (np.expm1(u) - u)


def charge(psi):
    return A * np.sqrt(shape(psi / Vt))


def cap_s(psi):
    u = psi / Vt
    return A / (2 * Vt) * (-np.expm1(-u) + ratio * np.expm1(u)) / np.sqrt(shape(u))


def inv_cf(Q, t):
    """1/|C_F| while the ferroelectric capacitance is negative."""
    return a * t * (1 - 3 * Q**2 / P_r**2)


def gate_voltage(psi, t):
    Q = charge(psi)
    return psi + Q / C_ox - a * t * Q * (1 - Q**2 / P_r**2)


def body_factor(psi, t):
    return 1 + cap_s(psi) * (1 / C_ox - inv_cf(charge(psi), t))


def c_mos(psi):
    return 1 / (1 / C_ox + 1 / cap_s(psi))


phi_F = Vt * np.log(N_A / n_i)
psi_w = 1.5 * phi_F
Q_B = A * np.sqrt(2 * phi_F / Vt - 1)
N_on = 1e13                           # inversion electrons per cm2
Q_on = Q_B + sc.e * 1e6 * N_on
psi_on = brentq(lambda p: charge(p) - Q_on, 0.5, 1.25)

# ---------- Landau coefficient reproduces the chosen coercive field ----------
P_line = np.linspace(0, P_r, 200001)
field = a * P_line * (1 - P_line**2 / P_r**2) * 10       # MV/cm
assert abs(field.max() - E_c) < 1e-6

# ---------- charge law against direct integration of Poisson's equation ----------
k2 = rho / (eps_s * Vt)
for psi_t in (psi_w, psi_on):
    def rhs(x, y):
        return [y[1], k2 * (-np.expm1(-y[0]) + ratio * np.expm1(y[0]))]

    def reached(x, y, target=psi_t / Vt):
        return y[0] - target
    reached.terminal = True
    u0 = 1e-4
    sol = solve_ivp(rhs, (0, 500), [u0, u0 * np.sqrt(k2 * (1 + ratio))],
                    events=reached, rtol=1e-9, atol=1e-12)
    assert len(sol.t_events[0]) == 1
    Q_ode = eps_s * Vt * sol.y_events[0][0][1]
    assert abs(Q_ode / charge(psi_t) - 1) < 1e-4

# ---------- window against slopes of the full gate-voltage curve ----------
inside = outside = 0
h = 1e-5
for t in (5, 15, 19.5, 20.5, 24, 40):
    for psi in np.arange(0.2, 1.151, 0.01):
        dV = gate_voltage(psi + h, t) - gate_voltage(psi - h, t)
        m_num = dV / (2 * h)
        dQ = charge(psi + h) - charge(psi - h)
        assert abs(m_num - body_factor(psi, t)) < 1e-4 * (1 + cap_s(psi) / C_ox)
        if min(abs(m_num), abs(m_num - 1)) < 1e-4:
            continue                  # finite differences cannot decide the edge
        good = (dV / dQ > 0) and (m_num < 1)
        CF = 1 / inv_cf(charge(psi), t)
        assert CF > 0
        assert good == (c_mos(psi) < CF < C_ox)
        inside += good
        outside += not good
assert inside > 20 and outside > 20

# ---------- closing of the window, C_MOS from its definition ----------
def width_numeric(psi):
    q1, q2 = charge(psi - h), charge(psi + h)
    return 1 - (q2 - q1) / (2 * h + (q2 - q1) / C_ox) / C_ox


line = np.linspace(psi_w, 1.5, 60)
widths = np.array([width_numeric(p) for p in line])
# depletion widens the window until C_s is smallest; inversion then closes it
psi_min = minimize_scalar(cap_s, bounds=(0.5, 1.1), method="bounded").x
peak = int(np.argmax(widths))
assert 0 < peak and abs(line[peak] - psi_min) < line[1] - line[0]
assert psi_min < 2 * phi_F
assert np.all(np.diff(widths[:peak + 1]) > 0)
assert np.all(np.diff(widths[peak:]) < 0)
assert widths[-1] < 1e-3
assert np.allclose(widths, C_ox / (C_ox + cap_s(line)), rtol=1e-4)

# ---------- largest thickness without hysteresis over the whole sweep ----------
psi_g = np.linspace(0.02, 1.2, 200001)
Q_g, Cs_g = charge(psi_g), cap_s(psi_g)
ok = Q_g < 0.98 * P_r / np.sqrt(3)
t_need = (1 / Cs_g[ok] + 1 / C_ox) / inv_cf(Q_g[ok], 1.0)
t_max, Q_crit = t_need.min(), Q_g[ok][t_need.argmin()]
t_match = 1 / C_ox / inv_cf(charge(psi_w), 1.0)
spare = a * t_max - 1 / C_ox
Q_star = (Vt * P_r**2 / (3 * a * t_max)) ** (1 / 3)
spare_est = 3 * Vt / Q_star
# the estimate drops the depletion charge: relative error of order (Q_B/Q)^2
assert abs(spare_est / spare - 1) < 0.12

# ---------- hysteresis by local descent on the energy ----------
fine_psi = np.linspace(0, 1.25, 200001)
Q_e = np.linspace(0, 12, 6001)
psi_e = np.interp(Q_e, charge(fine_psi), fine_psi)
E_semi = cumulative_trapezoid(psi_e, Q_e, initial=0)
V_up = np.linspace(0, 1.4, 1401)


def sweep(t):
    energy = (E_semi + Q_e**2 / (2 * C_ox)
              - a * t * (Q_e**2 / 2 - Q_e**4 / (4 * P_r**2)))
    i, track = 0, []
    for V in np.concatenate([V_up, V_up[::-1]]):
        g = energy - V * Q_e
        while i < len(g) - 1 and g[i + 1] < g[i]:
            i += 1
        while i > 0 and g[i - 1] < g[i]:
            i -= 1
        track.append(Q_e[i])
    n = len(V_up)
    return np.array(track[:n]), np.array(track[n:])[::-1]


thick = (15.0, 20.5, 24.0)
loops = {}
for t in thick + (0.99 * t_max, 1.05 * t_max):
    up, down = sweep(t)
    loops[t] = (up, down)
    gap = np.max(np.abs(up - down))
    assert (gap > 0.5) if t > t_max else (gap < 0.01)

margin = 1 / Cs_g + 1 / C_ox - inv_cf(Q_g, thick[2])
folds = np.where(np.diff(np.sign(margin)) != 0)[0]
assert len(folds) == 2
V_fold_up, V_fold_dn = gate_voltage(psi_g[folds], thick[2])
up, down = loops[thick[2]]
k_up, k_dn = np.argmax(np.diff(up)), np.argmax(np.diff(down))
V_jump_up, V_jump_dn = V_up[k_up + 1], V_up[k_dn]
Q_land = up[k_up + 1]
assert abs(V_jump_up - V_fold_up) < 2e-3 and abs(V_jump_dn - V_fold_dn) < 2e-3

# ---------- channel thinning: sheet charge instead of surface density ----------
u_w = psi_w / Vt
sheet = quad(lambda v: np.exp(v - u_w) / np.sqrt(shape(v)), 1, u_w, limit=200)[0]
slope_sheet = 1 / np.sqrt(shape(u_w)) / sheet
assert abs(slope_sheet - (1 - 1 / (2 * (u_w - 1)))) < 2e-3

# ---------- quantized, degenerate inversion layer: one variational subband ----------
m_z, m_d = 0.916 * sc.m_e, 0.19 * sc.m_e
eps_SI = 11.7 * sc.epsilon_0


def subband(N_dep, N_inv):
    """Decay constant (1/m) and level above the surface band edge (eV)."""
    b = (12 * m_z * sc.e**2 * (N_dep + 11 / 32 * N_inv)
         / (sc.hbar**2 * eps_SI)) ** (1 / 3)
    kin = sc.hbar**2 * b**2 / (8 * m_z)
    pot = sc.e**2 / (eps_SI * b) * (3 * N_dep + 33 / 16 * N_inv)
    return b, (kin + pot) / sc.e


x = (np.arange(1500) + 0.5) * 0.02
dens = 0.5 * x**2 * np.exp(-x) * 0.02
assert abs(dens @ np.minimum.outer(x, x) @ dens - 33 / 16) < 1e-3
wave = lambda s: s * np.exp(-s / 2) / np.sqrt(2)
dwave = lambda s: (1 - s / 2) * np.exp(-s / 2) / np.sqrt(2)
assert abs(quad(lambda s: wave(s)**2, 0, 80)[0] - 1) < 1e-8
assert abs(quad(lambda s: dwave(s)**2, 0, 80)[0] - 0.25) < 1e-8
N_dep = Q_B / 100 / sc.e              # m^-2
N_on_SI = N_on * 1e4
b_on, E0_on = subband(N_dep, N_on_SI)


def energy_per_electron(b_nm):
    b = b_nm * 1e9
    return (sc.hbar**2 * b**2 / (8 * m_z) + sc.e**2 / (eps_SI * b)
            * (3 * N_dep + 33 / 32 * N_on_SI)) / sc.e


best = minimize_scalar(energy_per_electron, bounds=(0.3, 10), method="bounded",
                       options={"xatol": 1e-9})
assert abs(best.x * 1e9 / b_on - 1) < 1e-5

N_line = np.linspace(1e12, 5e13, 4000) * 1e4
dos_kT = 2 * m_d / (np.pi * sc.hbar**2) * sc.k * T
psi_q = Vt * np.log(np.expm1(N_line / dos_kT)) + subband(N_dep, N_line)[1]
Q_inv = sc.e * N_line * 100
inv_Cs_q = np.gradient(psi_q, Q_inv)
t_need_q = (inv_Cs_q + 1 / C_ox) / inv_cf(Q_B + Q_inv, 1.0)
t_max_q = t_need_q[1:-1].min()
Q_crit_q = (Q_B + Q_inv)[1:-1][t_need_q[1:-1].argmin()]
Cs_q_on = 1 / np.interp(N_on_SI, N_line, inv_Cs_q)
level = lambda p: subband(charge(p) / 100 / sc.e, 0.0)[1]
dE0 = (level(psi_w + 1e-4) - level(psi_w - 1e-4)) / 2e-4
z_w = 3 / subband(charge(psi_w) / 100 / sc.e, 0.0)[0] * 1e9
assert abs(dE0 / (cap_s(psi_w) * z_w / eps_s) - 1) < 0.01

# ---------- other neglected effects ----------
barrier, m_tun = 3.1, 0.5             # eV, electron masses (rough)
F_on = Q_on / eps_ox                  # V/nm
kappa = lambda z: np.sqrt(2 * m_tun * sc.m_e * sc.e
                          * (barrier - E0_on - F_on * z)) / sc.hbar * 1e-9
trans = np.exp(-2 * quad(kappa, 0, t_ox)[0])
life = 1 / (E0_on * sc.e / sc.h * trans)

eps_b = 20.0                          # rough background permittivity
P_small = 0.01
E_small = -a * P_small
t_match_b = -(P_small + eps_b * eps0 * E_small) / E_small / C_ox

T_hot, T_curie = 358.0, 700.0         # K, rough
t_match_hot = t_match * (T_curie - T) / (T_curie - T_hot)

grad = 1e-9                           # m^3/F, rough gradient coefficient
L_dom = np.pi * np.sqrt(grad / (a * 1e11)) * 1e9


def lowest_mode(L, n=100):
    """Lowest curvature (units of a) of lateral patterns over a metal layer."""
    K = 2 * np.eye(n) - np.eye(n, k=1) - np.eye(n, k=-1)
    K[0, 0] = K[-1, -1] = 1
    H = -np.eye(n) + grad / (a * 1e11) * K / (L * 1e-9 / n) ** 2
    H += np.ones((n, n)) / n / (c_mos(psi_w) * a * thick[1])
    return np.linalg.eigvalsh(H)[0]


assert lowest_mode(0.97 * L_dom) > 0 > lowest_mode(1.03 * L_dom)

# ---------- output ----------
def show(label, value, unit="", d=4):
    print(f"{label}: {value:.{d}g} {unit}".rstrip())


show("temperature", T, "K")
show("acceptor density", N_A, "cm^-3")
show("intrinsic density (round)", n_i, "cm^-3")
show("SiO2 thickness", t_ox, "nm")
show("remanent polarization (rough)", P_r, "uC/cm2")
show("coercive field (rough)", E_c, "MV/cm")
show("Landau slope a", a, "cm2/uF per nm")
show("thermal swing", S_th, "mV/dec")
show("C_ox", C_ox, "uF/cm2")
for name, p in (("weak inv.", psi_w), ("C_s minimum", psi_min), ("on state", psi_on)):
    print(f"{name}: psi {p:.4f} V, Q {charge(p):.4f} uC/cm2")
    print(f"{name}: C_s {cap_s(p):.4g}, C_MOS {c_mos(p):.4g} uF/cm2")
    show(name + " relative window width", 1 - c_mos(p) / C_ox)
show("on-state electron density", N_on, "cm^-2")
show("thickness where |C_F| = C_ox, weak inv.", t_match, "nm")
show("largest hysteresis-free thickness, Boltzmann", t_max, "nm")
show("charge where that limit binds", Q_crit, "uC/cm2")
show("spare inverse capacitance, numeric", spare, "cm2/uF")
show("spare inverse capacitance, estimate", spare_est, "cm2/uF")
for t in thick + (t_max,):
    m = body_factor(psi_w, t)
    CF = 1 / inv_cf(charge(psi_w), t)
    print(f"t_F {t:.2f} nm: |C_F| {CF:.4f} uF/cm2, m {m:.4f}")
    print(f"   swing: psi {m*S_th:.2f}, sheet {m*S_th/slope_sheet:.2f} mV/dec")
show("sheet-charge slope factor", slope_sheet)
print(f"24 nm folds: up {V_fold_up:.4f} V, down {V_fold_dn:.4f} V")
print(f"24 nm sweep jumps: up {V_jump_up:.3f} V, down {V_jump_dn:.3f} V")
show("24 nm loop width, Boltzmann", 1e3 * (V_fold_up - V_fold_dn), "mV", 3)
show("24 nm charge after upward jump", Q_land, "uC/cm2", 3)
show("oxide field after that jump", 10 * Q_land / eps_ox, "MV/cm", 3)
show("oxide field in on state", 10 * F_on, "MV/cm", 3)
show("one-subband C_s in on state", Cs_q_on, "uF/cm2", 3)
show("one-subband window width, on state", C_ox / (C_ox + Cs_q_on), "", 3)
show("one-subband largest thickness", t_max_q, "nm", 3)
show("one-subband binding charge", Q_crit_q, "uC/cm2", 3)
m_q = body_factor(psi_w, t_max_q)
show("weak-inv. swing at that thickness, surface potential", m_q * S_th, "mV/dec", 3)
show("level shift per surface potential", dE0, "", 3)
show("weak-inv. swing at that thickness, with level shift", m_q * S_th / (1 - dE0), "mV/dec", 3)
show("rough lifetime, tunnelling through oxide alone, on state", life * 1e9, "ns", 2)
show("matching thickness, background eps 20", t_match_b, "nm", 3)
show("matching thickness at 358 K (Curie 700 K)", t_match_hot, "nm", 3)
show("thermal swing at 358 K", S_th * T_hot / T, "mV/dec", 3)
show("gradient coefficient (rough)", grad, "m^3/F")
show("largest single-domain gate side over metal", L_dom, "nm", 2)
print("all good")
```

Printed output:

```
temperature: 300 K
acceptor density: 1e+18 cm^-3
intrinsic density (round): 1e+10 cm^-3
SiO2 thickness: 1 nm
remanent polarization (rough): 17 uC/cm2
coercive field (rough): 1 MV/cm
Landau slope a: 0.01528 cm2/uF per nm
thermal swing: 59.53 mV/dec
C_ox: 3.453 uF/cm2
weak inv.: psi 0.7143 V, Q 0.4781 uC/cm2
weak inv.: C_s 0.3472, C_MOS 0.3155 uF/cm2
weak inv. relative window width: 0.9086
C_s minimum: psi 0.8460 V, Q 0.5219 uC/cm2
C_s minimum: C_s 0.3232, C_MOS 0.2955 uF/cm2
C_s minimum relative window width: 0.9144
on state: psi 1.1131 V, Q 2.1568 uC/cm2
on state: C_s 38.55, C_MOS 3.169 uF/cm2
on state relative window width: 0.0822
on-state electron density: 1e+13 cm^-2
thickness where |C_F| = C_ox, weak inv.: 18.99 nm
largest hysteresis-free thickness, Boltzmann: 21.69 nm
charge where that limit binds: 2.118 uC/cm2
spare inverse capacitance, numeric: 0.04193 cm2/uF
spare inverse capacitance, estimate: 0.0396 cm2/uF
t_F 15.00 nm: |C_F| 4.3726 uF/cm2, m 1.0211
   swing: psi 60.79, sheet 62.00 mV/dec
t_F 20.50 nm: |C_F| 3.1994 uF/cm2, m 0.9920
   swing: psi 59.05, sheet 60.23 mV/dec
t_F 24.00 nm: |C_F| 2.7329 uF/cm2, m 0.9735
   swing: psi 57.95, sheet 59.10 mV/dec
t_F 21.69 nm: |C_F| 3.0236 uF/cm2, m 0.9857
   swing: psi 58.68, sheet 59.85 mV/dec
sheet-charge slope factor: 0.9804
24 nm folds: up 0.9886 V, down 0.9188 V
24 nm sweep jumps: up 0.989 V, down 0.918 V
24 nm loop width, Boltzmann: 69.9 mV
24 nm charge after upward jump: 6.14 uC/cm2
oxide field after that jump: 17.8 MV/cm
oxide field in on state: 6.25 MV/cm
one-subband C_s in on state: 8.59 uF/cm2
one-subband window width, on state: 0.287
one-subband largest thickness: 27.9 nm
one-subband binding charge: 2.04 uC/cm2
weak-inv. swing at that thickness, surface potential: 56.7 mV/dec
level shift per surface potential: 0.0535
weak-inv. swing at that thickness, with level shift: 59.9 mV/dec
rough lifetime, tunnelling through oxide alone, on state: 1.6 ns
matching thickness, background eps 20: 13.8 nm
matching thickness at 358 K (Curie 700 K): 22.2 nm
thermal swing at 358 K: 71 mV/dec
gradient coefficient (rough): 1e-09 m^3/F
largest single-domain gate side over metal: 2.5 nm
all good
```
